# Why the exchange fraction follows the electronic, not the static, dielectric constant: a numerical check

```python
"""Which dielectric constant sets the exchange fraction of a hybrid?

Result under test: for the gap at fixed nuclei the fraction is 1/eps_inf
(electrons only). Using 1/eps_0 (electrons and ions) equals treating the
lattice as infinitely fast; a real, slow lattice gives a much smaller shift.

Model solid, atomic units: H(k) = D tau_z + P tau_x (sigma.k), four bands with
spin, energies +-E, E = sqrt(D^2 + P^2 k^2), local gap 2D, zone sphere |k| < Q.
X    : gap opening by full, unscreened exchange of the filled bands of H; these
       states are kept fixed, so the hybrid gaps are first order in the exchange
       fraction, and a self-consistent solution gives different values
R(w) : gap reduction by a screening mode of frequency w, divided by the
       reduction that the same mode would give if it were infinitely fast
Ions : effective charge Z, force constant K, reduced mass mu, cell volume
"""
import numpy as np
from scipy import constants as sc

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
AMU = sc.physical_constants["atomic mass constant"][0] / sc.m_e

# Chosen parameters in eV, angstrom and atomic mass units
gap_local_ev, velocity_ev_a, volume_a3 = 1.0, 3.0, 20.0
ion_charge, spring_ev_a2, mass_amu = 1.5, 5.0, 30.0
electronic_mode_ev = 15.0

half_gap = gap_local_ev / 2 / HARTREE
velocity = velocity_ev_a / (HARTREE * BOHR)
volume = volume_a3 / BOHR**3
spring = spring_ev_a2 * BOHR**2 / HARTREE
mass = mass_amu * AMU
q_zone = (6 * np.pi**2 / volume) ** (1 / 3)


def exchange_opening(d):
    return 2 / np.pi * d / velocity * np.arcsinh(velocity * q_zone / d)


def electronic_constant(d):
    x = velocity * q_zone / d
    s = x / np.sqrt(1 + x * x)
    bracket = 2 / 3 * (np.arcsinh(x) - s) + s**3 / 9
    return 1 + bracket / (np.pi * velocity)


def static_constant(eps_electronic, k_spring):
    return eps_electronic + 4 * np.pi * ion_charge**2 / (volume * k_spring)


log_nodes, log_weights = np.polynomial.legendre.leggauss(600)


def response_fraction(w, d):
    """R(w) by quadrature in ln q, which resolves very slow modes."""
    low, high = np.log(1e-12), np.log(q_zone)
    q = np.exp(low + (high - low) * (log_nodes + 1) / 2)
    dq = log_weights * (high - low) / 2 * q
    energy = np.sqrt(d**2 + (velocity * q) ** 2)
    u = d / energy
    kinetic = (velocity * q) ** 2 / (energy + d)
    empty = (1 + u) / 2 / (kinetic + w)
    filled = (1 - u) / 2 / (energy + d + w)
    integral = np.sum(dq * w * (empty - filled))
    return 2 / np.pi * integral / exchange_opening(d)


X = exchange_opening(half_gap)
eps_inf = electronic_constant(half_gap)
eps_0 = static_constant(eps_inf, spring)

# Exchange and electronic screening from numerical four-band eigenvectors
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
tau_x, tau_z = pauli[0], pauli[2]
gamma = np.array([np.kron(tau_x, s) for s in pauli])
mass_matrix = np.kron(tau_z, np.eye(2))


def bands(k):
    h = half_gap * mass_matrix + velocity * np.einsum("na,aij->nij", k, gamma)
    return np.linalg.eigh(h)


nodes, weights = np.polynomial.legendre.leggauss(100)
radius = q_zone * (nodes + 1) / 2
radial_weight = weights * q_zone / 2
# Six axis directions average constants, linear and quadratic terms exactly
directions = np.vstack([np.eye(3), -np.eye(3)])
k_points = (radius[:, None, None] * directions[None]).reshape(-1, 3)
dk = np.repeat(radial_weight / 6, 6)
k_squared = np.sum(k_points**2, axis=1)
measure = dk * 4 * np.pi * k_squared / (2 * np.pi) ** 3

_, vectors = bands(k_points)
valence = vectors[:, :, :2]
projector = valence @ valence.conj().transpose(0, 2, 1)
fock = -np.einsum("n,nij->ij", measure * 4 * np.pi / k_squared, projector)
for fraction in (1.0, 1 / eps_inf, 1 / eps_0):
    levels = np.linalg.eigvalsh(half_gap * mass_matrix + fraction * fock)
    numerical_gap = levels[2] - levels[1]
    assert abs(numerical_gap - 2 * half_gap - fraction * X) < 1e-7

small_q = 1e-4
shift = np.array([small_q / 2, 0, 0])
e_minus, c_minus = bands(k_points - shift)
e_plus, c_plus = bands(k_points + shift)
overlap = c_plus[:, :, 2:].conj().transpose(0, 2, 1) @ c_minus[:, :, :2]
transition = e_plus[:, 2:, None] - e_minus[:, None, :2]
strength = np.sum(np.abs(overlap) ** 2 / transition, axis=(1, 2))
eps_numerical = 1 + 4 * np.pi / small_q**2 * 2 * np.sum(measure * strength)
assert abs(eps_numerical - eps_inf) < 1e-4 * eps_inf

# Energy at fixed displacement field 1: variables are the electronic
# polarization and the ionic displacement
chi_electronic = (eps_inf - 1) / (4 * np.pi)
dipole = np.array([1.0, ion_charge / volume])
hessian = np.diag([1 / chi_electronic, spring / volume])
hessian = hessian + 4 * np.pi * np.outer(dipole, dipole)
vacuum_energy = 1 / (8 * np.pi)
clamped_energy = vacuum_energy - dipole[0] ** 2 / (2 * hessian[0, 0])
relaxed_energy = vacuum_energy - dipole @ np.linalg.solve(hessian, dipole) / 2
assert abs(vacuum_energy / clamped_energy - eps_inf) < 1e-9
assert abs(vacuum_energy / relaxed_energy - eps_0) < 1e-9
stiffness = volume * (hessian[1, 1] - hessian[0, 1] ** 2 / hessian[0, 0])
w_lo = np.sqrt(spring / mass * eps_0 / eps_inf)
assert abs(np.sqrt(stiffness / mass) / w_lo - 1) < 1e-9

# Exact electron-boson diagonalization: levels are the band edge (1), an empty
# state (2) and a filled state (-2); Pauli blocking must fix the second sign
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity, one = np.diag([1.0, -1.0]), np.eye(2)
edge = np.kron(np.kron(lower, one), one)
upper = np.kron(np.kron(parity, lower), one)
sea = np.kron(np.kron(parity, parity), lower)
n_boson, boson_w, coupling = 5, 0.7, 1e-3
boson = np.diag(np.sqrt(np.arange(1, n_boson)), 1)
number = edge.T @ edge + upper.T @ upper + sea.T @ sea
one_body = edge.T @ edge + 2 * upper.T @ upper - 2 * sea.T @ sea
hop = edge.T @ upper + edge.T @ sea
hop = hop + hop.T
full = np.kron(one_body, np.eye(n_boson))
full += boson_w * np.kron(np.eye(8), boson.T @ boson)
full += coupling * np.kron(hop, boson + boson.T)
count = np.rint(np.repeat(np.diag(number), n_boson)).astype(int)


def ground_energy(n):
    index = np.flatnonzero(count == n)
    return np.linalg.eigvalsh(full[np.ix_(index, index)])[0]


exact_shift = ground_energy(2) - ground_energy(1) - 1.0
second_order = coupling**2 * (-1 / (2 - 1 + boson_w) + 1 / (2 + 1 + boson_w))
assert abs(exact_shift / second_order - 1) < 1e-4

# Fast and slow limits of the response fraction
assert abs(response_fraction(1e3, half_gap) - 1) < 1e-6
band_mass = half_gap / velocity**2
slow_w = 1e-10
slow_law = 2 * np.sqrt(band_mass * slow_w / 2) / X
assert abs(response_fraction(slow_w, half_gap) / slow_law - 1) < 1e-3

# Worked example
S_ion = 1 / eps_inf - 1 / eps_0
gap_right = 2 * half_gap + X / eps_inf
gap_wrong = 2 * half_gap + X / eps_0
R_lattice = response_fraction(w_lo, half_gap)
R_electron = response_fraction(electronic_mode_ev / HARTREE, half_gap)
gap_dynamic = 2 * half_gap + X - (1 - 1 / eps_inf) * X * R_electron
lattice_shift = S_ion * X * R_lattice
R_heavy = response_fraction(w_lo / 4, half_gap)
R_opened = response_fraction(w_lo, gap_right / 2)
froehlich = S_ion * np.sqrt(band_mass / (2 * w_lo))
eps_0_soft = static_constant(eps_inf, spring / 10)
gap_soft = 2 * half_gap + X / eps_0_soft
assert abs(gap_dynamic - gap_right) < 0.1 * (gap_right - gap_wrong)
assert R_lattice < 0.5 < R_electron


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS")
show("local gap G", gap_local_ev, "eV", 2)
show("band parameter P", velocity_ev_a, "eV angstrom", 2)
show("cell volume", volume_a3, "angstrom^3", 1)
show("effective ionic charge Z", ion_charge, "e", 2)
show("force constant K", spring_ev_a2, "eV/angstrom^2", 2)
show("reduced ionic mass", mass_amu, "atomic mass units", 1)
show("electronic mode energy", electronic_mode_ev, "eV", 1)
print("BANDS AND SCREENING")
show("zone radius Q", q_zone / BOHR, "1/angstrom")
show("ratio x = P Q / D", velocity * q_zone / half_gap)
show("band-edge mass", band_mass, "electron masses")
show("full exchange opening X", X * HARTREE, "eV")
show("eps_inf, formula", eps_inf)
show("eps_inf, numerical eigenvectors", eps_numerical)
show("eps_0", eps_0)
show("1/eps_inf", 1 / eps_inf)
show("1/eps_0", 1 / eps_0)
print("GAPS")
show("gap with full exchange", (2 * half_gap + X) * HARTREE, "eV")
show("first-order fixed-nuclei gap, fraction 1/eps_inf", gap_right * HARTREE, "eV")
show("same gap in hartree", gap_right, "hartree", 5)
show("first-order gap with wrong fraction 1/eps_0", gap_wrong * HARTREE, "eV")
show("same wrong gap in hartree", gap_wrong, "hartree", 5)
show("first-order error of wrong fraction", (gap_wrong - gap_right) * HARTREE, "eV")
show("gap with dynamic electronic mode", gap_dynamic * HARTREE, "eV")
print("MOVING LATTICE")
show("longitudinal phonon energy", w_lo * HARTREE * 1000, "meV", 2)
show("R of electronic mode", R_electron)
show("R of lattice mode", R_lattice)
show("R of lattice mode, opened gap", R_opened)
show("lattice shift of gap", -lattice_shift * HARTREE, "eV")
show("gap including lattice shift", (gap_right - lattice_shift) * HARTREE, "eV")
show("polaron coupling constant", froehlich, "", 3)
show("phonon energy, mass x 16", w_lo / 4 * HARTREE * 1000, "meV", 2)
show("R of lattice mode, mass x 16", R_heavy)
print("SOFT LATTICE, K / 10")
show("eps_0, soft lattice", eps_0_soft)
show("wrong gap, soft lattice", gap_soft * HARTREE, "eV")
print("CHECKS")
show("exact / second-order boson shift", exact_shift / second_order, "", 6)
show("R at 1000 hartree", response_fraction(1e3, half_gap), "", 8)
show("slow-mode R / square-root law",
     response_fraction(slow_w, half_gap) / slow_law, "", 6)
print("PASS")
```

Running it gives:

```
INPUTS
local gap G: 1.00 eV
band parameter P: 3.00 eV angstrom
cell volume: 20.0 angstrom^3
effective ionic charge Z: 1.50 e
force constant K: 5.00 eV/angstrom^2
reduced ionic mass: 30.0 atomic mass units
electronic mode energy: 15.0 eV
BANDS AND SCREENING
zone radius Q: 1.4360 1/angstrom
ratio x = P Q / D: 8.6157
band-edge mass: 0.4233 electron masses
full exchange opening X: 4.3545 eV
eps_inf, formula: 3.0576
eps_inf, numerical eigenvectors: 3.0576
eps_0: 7.1290
1/eps_inf: 0.3271
1/eps_0: 0.1403
GAPS
gap with full exchange: 5.3545 eV
first-order fixed-nuclei gap, fraction 1/eps_inf: 2.4242 eV
same gap in hartree: 0.08909 hartree
first-order gap with wrong fraction 1/eps_0: 1.6108 eV
same wrong gap in hartree: 0.05920 hartree
first-order error of wrong fraction: -0.8133 eV
gap with dynamic electronic mode: 2.4530 eV
MOVING LATTICE
longitudinal phonon energy: 40.30 meV
R of electronic mode: 0.9901
R of lattice mode: 0.2110
R of lattice mode, opened gap: 0.1936
lattice shift of gap: -0.1716 eV
gap including lattice shift: 2.2525 eV
polaron coupling constant: 2.233
phonon energy, mass x 16: 10.08 meV
R of lattice mode, mass x 16: 0.1085
SOFT LATTICE, K / 10
eps_0, soft lattice: 43.7717
wrong gap, soft lattice: 1.0995 eV
CHECKS
exact / second-order boson shift: 1.000001
R at 1000 hartree: 1.00000000
slow-mode R / square-root law: 0.999992
PASS
```
